# Average-potential conventions in charged supercells: pseudopotentials and PAW: test program

```python
"""G=0 conventions in charged periodic cells (SI units).
Tests: (1) int(dphi) = -int(r^2 drho)/(6 eps0) by radial quadrature; (2) Ewald background
term; (3) meaning of the N*alpha and Z*alpha conventions; (4) PAW background term -Q B/Omega,
potential offset, Janak derivative; (5) formation-energy residual, pressure.
Charges are lists of Gaussians (charge C, width m, fractional position)."""
import numpy as np
from math import factorial
from scipy.constants import e, epsilon_0 as eps0, pi, physical_constants
from scipy.integrate import quad
from scipy.special import erfc

a0 = physical_constants['Bohr radius'][0]
kc = 1/(4*pi*eps0)
A = 1e-10
# ---- chosen inputs
alat, Kbulk = 4.21*A, 160e9
Zv = {'Mg': 2, 'O': 6}
Zn = {'Mg': 12, 'O': 8}
bhs = {'Mg': [(3.5, .30*A), (-2.5, .40*A)], 'O': [(1.4, .16*A), (-0.4, .24*A)]}
sig_comp = {'Mg': .40*A, 'O': .30*A}
core = {'Mg': [(2, 1, 11.7), (8, 2, 3.925)], 'O': [(2, 1, 7.7)]}  # (occ, n, zeta*a0)
aug_O = (0.5, .25*A, .45*A)   # valence AE minus smooth: weight, hard width, soft width
aug_p = (0.05, .20*A, .40*A)  # same for the vacancy orbital, on each neighbour Mg

# ---- half sphere of reciprocal vectors, G != 0
nmax = 34
r1 = np.arange(-nmax, nmax+1)
n = np.stack(np.meshgrid(r1, r1, r1, indexing='ij'), -1).reshape(-1, 3)
half = (n[:, 0] > 0) | ((n[:, 0] == 0) & ((n[:, 1] > 0) | ((n[:, 1] == 0) & (n[:, 2] > 0))))
n = n[half & ((n**2).sum(1) <= nmax**2)]
n2 = (n**2).sum(1).astype(float)
phases = {}
im = np.stack(np.meshgrid(*[np.arange(-3, 4)]*3, indexing='ij'), -1).reshape(-1, 3)

def form(ch, L):
    G2 = (2*pi/L)**2*n2
    site = {}
    for q, s, R in ch:
        site[R] = site.get(R, 0.0) + q*np.exp(-0.5*s*s*G2)
    out = np.zeros(len(n2), complex)
    for R, f in site.items():
        if R not in phases:
            phases[R] = np.exp(-2j*pi*(n @ np.array(R, float)))
        out += f*phases[R]
    return out

def recip(X, Y, L):
    """Coulomb interaction per cell with zero-average potential (J)."""
    fx = form(X, L)
    fy = fx if Y is X else form(Y, L)
    return 2*np.sum((fx*fy.conj()).real/n2)/((2*pi/L)**2*L**3*eps0)

def real(X, Y, L):
    """Lattice sum of Gaussian pair energy minus point value (d>0); full value at d=0.
    Equals the true interaction when X or Y is neutral on every site."""
    qx, sx, Rx = (np.array(v, float) for v in zip(*X))
    qy, sy, Ry = (np.array(v, float) for v in zip(*Y))
    d = L*np.linalg.norm(Rx[:, None, None]-Ry[None, :, None]+im[None, None], axis=-1)
    S = np.sqrt(sx[:, None]**2+sy[None, :]**2)[:, :, None]
    zero = d < 1e-6*L
    ds = np.where(zero, 1.0, d)
    u = np.where(zero, np.sqrt(2/pi)/S, -erfc(ds/(np.sqrt(2)*S))/ds)
    return kc*np.einsum('i,j,ijk->', qx, qy, u)

def moment(ch):
    return sum(3*q*s*s for q, s, R in ch)/(6*eps0)   # S in V m^3

def ewald(pts, L, s):
    g = [(q, s, R) for q, _, R in pts]
    Z = sum(q for q, _, R in pts)
    return 0.5*recip(g, g, L)-0.5*real(g, g, L)-2*pi*kc*Z*Z*s*s/L**3

# ---- test 1: radial quadratures against second moments
alpha, s_core = {}, {}
for el in Zv:
    num = quad(lambda r: 4*pi*r*sum(c*erfc(r*A/(np.sqrt(2)*s)) for c, s in bhs[el]),
               0, 5, epsabs=1e-13, epsrel=1e-12)[0]
    alpha[el] = kc*e*e*Zv[el]*num*A*A
    assert abs(alpha[el]/(e*moment([(Zv[el]*e*c, s, 0) for c, s in bhs[el]]))-1) < 1e-8
    tot = 0.0
    for occ, m, z in core[el]:
        P = lambda r: occ*(2*z)**(2*m+1)/factorial(2*m)*r**(2*m)*np.exp(-2*z*r)
        rphi = lambda r: (quad(P, r, r+40/z, epsabs=1e-13)[0]
                          - r*quad(lambda t: P(t)/t, r, r+40/z, epsabs=1e-13)[0])
        tot += quad(lambda r: 4*pi*r*rphi(r), 0, 40/z, limit=200)[0]
    r2 = sum(occ*(2*m+2)*(2*m+1)/(4*z*z) for occ, m, z in core[el])
    s_core[el] = -e*r2*a0**2/(6*eps0)
    assert abs(kc*e*tot*a0**2/(-s_core[el])-1) < 1e-6

# ---- model 8-site rock-salt cell
Mg = [(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)]
Ox = [(.5, 0, 0), (0, .5, 0), (0, 0, .5)]
vac = (.5, .5, .5)
atoms_D = [('Mg', R) for R in Mg]+[('O', R) for R in Ox]
atoms_0 = atoms_D+[('O', vac)]
points = lambda at: [(Zv[x]*e, 0.0, R) for x, R in at]
pseudo = lambda at: [(Zv[x]*e*c, s, R) for x, R in at for c, s in bhs[x]]
neg = lambda ch: [(-q, s, R) for q, s, R in ch]
scale = lambda ch, f: [(f*q, s, R) for q, s, R in ch]
p_smooth = [(-e, .9*A, vac)]
p_aug = [(sg*e*aug_p[0], s, R) for R in Mg[1:] for sg, s in ((-1, aug_p[1]), (1, aug_p[2]))]
shell = lambda at: [(-8*e, .6*A, R) for x, R in at if x == 'O']
tol = 1e-6*e   # J; the sums contain about 1e4 eV of self-energy

# ---- test 2: Ewald
assert abs(ewald(points(atoms_D), alat, .3*A)-ewald(points(atoms_D), alat, .5*A)) < tol
mad = -2*alat*ewald([(e, 0., (0, 0, 0))], alat, .4*A)/(kc*e*e)
assert abs(mad-2.8372974795) < 1e-8

def pp_energies(q, L):
    el = shell(atoms_D)+scale(p_smooth, 2-q)
    pt, ps = points(atoms_D), pseudo(atoms_D)
    EH, Ew = 0.5*recip(el, el, L), ewald(pt, L, .4*A)
    EA = EH+recip(pt, el, L)+Ew-real(pt+neg(ps), el, L)     # definition of A
    tot = ps+el
    EB = 0.5*recip(tot, tot, L)-0.5*real(ps, ps, L)         # definition of B
    return EA, EB, EH+recip(ps, el, L)+Ew

def paw(f):
    comp = [(Zv[x]*e, sig_comp[x], R) for x, R in atoms_D]
    smooth = comp+shell(atoms_D)+scale(p_smooth, f)
    delta = neg(comp)+scale(p_aug, f)
    for x, R in atoms_D:
        delta += [(Zn[x]*e, .12*A, R), ((Zv[x]-Zn[x])*e, .18*A, R)]
        if x == 'O':
            delta += [(-aug_O[0]*e, aug_O[1], R), (aug_O[0]*e, aug_O[2], R)]
    return smooth, delta

def E_hard(f, L):
    s, d = paw(f)
    h = s+d
    return 0.5*recip(h, h, L)

sa = 4*alpha['Mg']+3*alpha['O']
print("Model 8-site cell with O vacancy (definition vs formula, eV)")
print(f"sc jellium Madelung constant = {mad:.8f}")
for L in (alat, 1.1*alat):
    Om = L**3
    for q in (0, 1, 2):
        EA, EB, rest = pp_energies(q, L)
        assert abs(EA-rest-(26-q)*sa/Om) < tol and abs(EB-rest-26*sa/Om) < tol
        s, d = paw(2-q)
        B = -moment(d)
        dE = E_hard(2-q, L)-(0.5*recip(s, s, L)+real(s, d, L)+0.5*real(d, d, L))
        assert abs(dE+q*e*B/Om) < tol
        probe = [(e, .3*A, (.2, .1, .35))]
        off = recip(s, probe, L)+real(d, probe, L)-recip(s+d, probe, L)
        assert abs(off-e*B/Om) < tol
        print(f"L={L/A:.3f} A q={q}: EB-EA={(EB-EA)/e:.6f} vs {q*sa/Om/e:.6f};"
              f" AE-PAW={dE/e:.6f} vs {-q*B/Om:.6f}")

# ---- Janak derivative at q=1 (energy is quadratic in f: central difference is exact)
L = alat
Om = L**3
s, d = paw(1.0)
fd = (E_hard(1.1, L)-E_hard(0.9, L))/0.2
eps_std = recip(s, p_smooth, L)+real(p_smooth, d, L)+real(s, p_aug, L)+real(d, p_aug, L)
tB, tg = -e*moment(d)/Om, e*moment(p_aug)/Om
assert abs(fd-(eps_std+tB+tg)) < 10*tol
print(f"Janak q=1: dE_AE/df={fd/e:.6f} eV, eps_PAW={eps_std/e:.6f} eV")
print(f"  eB/Omega={tB/e:.6f} eV, -Q gamma/Omega={tg/e:.6f} eV")

# ---- formation-energy residual (q=2) and pressure
orb = [(-e, .6*A, vac)]
pt, ps, el = points(atoms_0), pseudo(atoms_0), shell(atoms_0)
epsA = recip(pt+el, orb, L)-real(pt+neg(ps), orb, L)
epsB = recip(ps+el, orb, L)
EA, EB, _ = pp_energies(2, L)
res = EB-EA+2*(epsB-epsA)
assert abs(res+2*alpha['O']/Om) < tol
print(f"bulk epsB-epsA={(epsB-epsA)/e:.6f} eV; Ef residual={res/e:.6f} eV")
h = 1e-3
up, dn = pp_energies(2, L*(1+h)), pp_energies(2, L*(1-h))
dP = -((up[1]-up[0])-(dn[1]-dn[0]))/(Om*((1+h)**3-(1-h)**3))
assert abs(dP/(2*sa/Om**2)-1) < 1e-4    # O(h^2) difference error, about 3e-6
print(f"P_B-P_A: finite diff {dP/1e9:.4f} GPa, formula {2*sa/Om**2/1e9:.4f} GPa")

# ---- worked example: V_O 2+ in a 64-site cell, everything relative to convention A
# (every s held fixed; volume shifts are first order at constant K)
q = 2
Om = (2*alat)**3
A3 = A**3
s_val = -e*aug_O[0]*3*(aug_O[1]**2-aug_O[2]**2)/(6*eps0)
conv = {'B': {x: alpha[x]/e for x in Zv},
        'PAW': {x: 3*Zv[x]*e*sig_comp[x]**2/(6*eps0) for x in Zv},
        'AE': {'Mg': s_core['Mg'], 'O': s_core['O']+s_val}}
print("Worked example: V_O q=+2, 32 Mg + 31 O")
print(f"a={alat/A:.2f} A, Omega={Om/A3:.3f} A^3={Om:.5e} m^3, K={Kbulk/1e9:.0f} GPa")
print(f"e^2/(6 eps0)={e/(6*eps0)/A:.4f} eV A; a0={a0/A:.6f} A")
for x in Zv:
    print(f"{x}: Zv={Zv[x]}, (c,sigma/A)={[(c, round(s/A, 2)) for c, s in bhs[x]]},"
          f" sigma_comp={sig_comp[x]/A:.2f} A")
    print(f"{x}: core (occ,n,zeta a0)={core[x]}")
    print(f"{x}: sum c sigma^2={sum(c*s*s for c, s in bhs[x])/A**2:.5f} A^2,"
          f" core sum<r^2>={-s_core[x]*6*eps0/e/A**2:.5f} A^2")
    print(f"{x}: alpha={alpha[x]/e/A3:.4f} eV A^3={alpha[x]:.4e} J m^3,"
          f" s_core={s_core[x]/A3:.4f} V A^3")
print(f"O valence augmentation: w={aug_O[0]}, 0.25/0.45 A, s_val={s_val/A3:.4f} V A^3")
SD = {}
for X, s in conv.items():
    SD[X] = 32*s['Mg']+31*s['O']
    S0 = 32*(s['Mg']+s['O'])
    print(f"[{X}] s_Mg={s['Mg']/A3:.4f}, s_O={s['O']/A3:.4f}, S_D={SD[X]/A3:.2f},"
          f" S_bulk={S0/A3:.2f} V A^3")
    print(f"[{X}] VBM shift={-S0/Om:.4f} eV, E(D,q) shift={q*SD[X]/Om:.4f} eV")
    rs = [-q*s['O']/(m*alat)**3 for m in (2, 3, 4)]
    print(f"[{X}] Ef residual 64/216/512 sites={rs[0]:.4f}/{rs[1]:.4f}/{rs[2]:.4f} eV")
    print(f"[{X}] dP={q*e*SD[X]/Om**2/1e9:.4f} GPa,"
          f" relaxation volume shift={q*e*SD[X]/(Om*Kbulk)/A3:.3f} A^3")
print(f"B=S_PAW-S_AE={(SD['PAW']-SD['AE'])/A3:.2f} V A^3,"
      f" B/Omega={(SD['PAW']-SD['AE'])/Om:.4f} V")
print(f"E_AE-E_PAW={q*(SD['AE']-SD['PAW'])/Om:.4f} eV="
      f"{q*e*(SD['AE']-SD['PAW'])/Om:.4e} J")
print(f"E_AE-E_B={q*(SD['AE']-SD['B'])/Om:.4f} eV, E_PAW-E_B={q*(SD['PAW']-SD['B'])/Om:.4f} eV")
dO = conv['PAW']['O']-conv['B']['O']
print(f"Ef(PAW)-Ef(B), 64 sites={-q*dO/Om:.4f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
Model 8-site cell with O vacancy (definition vs formula, eV)
sc jellium Madelung constant = 2.83729748
L=4.210 A q=0: EB-EA=-0.000000 vs -0.000000; AE-PAW=-0.000000 vs 0.000000
L=4.210 A q=1: EB-EA=-0.545145 vs -0.545145; AE-PAW=-3.789822 vs -3.789822
L=4.210 A q=2: EB-EA=-1.090289 vs -1.090289; AE-PAW=-7.623294 vs -7.623294
L=4.631 A q=0: EB-EA=-0.000000 vs -0.000000; AE-PAW=-0.000000 vs 0.000000
L=4.631 A q=1: EB-EA=-0.409575 vs -0.409575; AE-PAW=-2.847349 vs -2.847349
L=4.631 A q=2: EB-EA=-0.819150 vs -0.819150; AE-PAW=-5.727493 vs -5.727493
Janak q=1: dE_AE/df=-9.862977 eV, eps_PAW=-13.674624 eV
  eB/Omega=3.789822 eV, -Q gamma/Omega=0.021825 eV
bulk epsB-epsA=0.452024 eV; Ef residual=-0.186242 eV
P_B-P_A: finite diff -2.3410 GPa, formula -2.3410 GPa
Worked example: V_O q=+2, 32 Mg + 31 O
a=4.21 A, Omega=596.948 A^3=5.96948e-28 m^3, K=160 GPa
e^2/(6 eps0)=30.1585 eV A; a0=0.529177 A
Mg: Zv=2, (c,sigma/A)=[(3.5, 0.3), (-2.5, 0.4)], sigma_comp=0.40 A
Mg: core (occ,n,zeta a0)=[(2, 1, 11.7), (8, 2, 3.925)]
Mg: sum c sigma^2=-0.08500 A^2, core sum<r^2>=1.10290 A^2
Mg: alpha=-15.3809 eV A^3=-2.4643e-48 J m^3, s_core=-33.2617 V A^3
O: Zv=6, (c,sigma/A)=[(1.4, 0.16), (-0.4, 0.24)], sigma_comp=0.30 A
O: core (occ,n,zeta a0)=[(2, 1, 7.7)]
O: sum c sigma^2=0.01280 A^2, core sum<r^2>=0.02834 A^2
O: alpha=6.9485 eV A^3=1.1133e-48 J m^3, s_core=-0.8546 V A^3
O valence augmentation: w=0.5, 0.25/0.45 A, s_val=6.3333 V A^3
[B] s_Mg=-15.3809, s_O=6.9485, S_D=-276.78, S_bulk=-269.83 V A^3
[B] VBM shift=0.4520 eV, E(D,q) shift=-0.9273 eV
[B] Ef residual 64/216/512 sites=-0.0233/-0.0069/-0.0029 eV
[B] dP=-0.2489 GPa, relaxation volume shift=-0.929 A^3
[PAW] s_Mg=28.9522, s_O=48.8568, S_D=2441.03, S_bulk=2489.89 V A^3
[PAW] VBM shift=-4.1710 eV, E(D,q) shift=8.1784 eV
[PAW] Ef residual 64/216/512 sites=-0.1637/-0.0485/-0.0205 eV
[PAW] dP=2.1950 GPa, relaxation volume shift=8.190 A^3
[AE] s_Mg=-33.2617, s_O=5.4787, S_D=-894.54, S_bulk=-889.06 V A^3
[AE] VBM shift=1.4893 eV, E(D,q) shift=-2.9970 eV
[AE] Ef residual 64/216/512 sites=-0.0184/-0.0054/-0.0023 eV
[AE] dP=-0.8044 GPa, relaxation volume shift=-3.001 A^3
B=S_PAW-S_AE=3335.57 V A^3, B/Omega=5.5877 V
E_AE-E_PAW=-11.1754 eV=-1.7905e-18 J
E_AE-E_B=-2.0697 eV, E_PAW-E_B=9.1057 eV
Ef(PAW)-Ef(B), 64 sites=-0.1404 eV
ALL CHECKS PASSED
```
